# Ho-Plummer enhancement of the linear oxidation rate in heavily doped silicon: test program

```python
"""
Result under test: the linear oxidation coefficient of doped silicon obeys
    (B/A)/(B/A)_i = 1 + gamma*(C_V - 1),   B = B_i,
where C_V is the total equilibrium vacancy density divided by its intrinsic
value, and gamma is the intrinsic share of the vacancy-assisted reaction.
Vacancy charges are +1, 0, -1, -2; z = exp((E_F-E_i)/kT), which equals n/ni
for non-degenerate carriers. Energies are in eV from the intrinsic level E_i.
Oxide growth: x^2 + A*x = x0^2 + A*x0 + B*t.
All silicon and oxidation inputs are rough or round model values.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, root, minimize_scalar

# ---------- inputs ----------
temperature = 1173.15                      # K
kT = const.k * temperature / const.e       # eV
gap, mass = 0.81, 1.1                      # eV, electron masses (both bands)
level_plus, level_minus, level_double = -0.15, -0.05, 0.30
gamma = 0.05
donors = 1e20                              # cm^-3
B, linear_i = 5000.0, 20.0                 # nm^2/h, nm/h
x0 = 25.0                                  # nm
charge = np.array([1, 0, -1, -2])


def state_energies(plus, minus, double):
    """Energies relative to the neutral vacancy when E_F = E_i."""
    return np.array([-plus, 0.0, minus, minus + double])


energies = state_energies(level_plus, level_minus, level_double)
weights = np.exp(-energies / kT)


def vacancy_ratio(z, w=weights):
    return np.sum(w * z ** (-charge.astype(float))) / np.sum(w)


def enhancement(z, w=weights):
    return 1 + gamma * (vacancy_ratio(z, w) - 1)


# ---------- carriers ----------
Nc = 2 * (mass * const.m_e * const.k * temperature
          / (2 * np.pi * const.hbar ** 2)) ** 1.5 * 1e-6
ni = Nc * np.exp(-gap / (2 * kT))

# density of states integrated in atomic units
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr_cm = const.physical_constants["Bohr radius"][0] * 100
T_au = kT / hartree
dos_integral = quad(lambda u: 2 * u * u * np.exp(-u * u), 0, 12)[0]
Nc_quad = (np.sqrt(2) * (mass * T_au) ** 1.5 / np.pi ** 2
           * dos_integral / bohr_cm ** 3)
assert abs(Nc_quad / Nc - 1) < 1e-6


def carriers_boltzmann(doping):
    return doping / 2 + np.sqrt(doping ** 2 / 4 + ni ** 2)


def fermi_density(eta):
    integral = quad(lambda u: u * u / (1 + np.exp(u * u - eta)), 0, 12,
                    epsabs=1e-12, epsrel=1e-10)[0]
    return Nc * 4 / np.sqrt(np.pi) * integral


def fermi_activity(doping):
    def imbalance(ef):
        n_e = fermi_density((ef - gap / 2) / kT)
        n_h = fermi_density((-ef - gap / 2) / kT)
        return (n_e - n_h - doping) / ni
    ef = brentq(imbalance, -0.3, 1.0, xtol=1e-12)
    return np.exp(ef / kT), fermi_density((ef - gap / 2) / kT)


n = carriers_boltzmann(donors)
z = n / ni
CV = vacancy_ratio(z)
E = enhancement(z)
z_fd, n_fd = fermi_activity(donors)
log_correction = np.log(z_fd * ni / n_fd)
assert abs(log_correction - n_fd / (np.sqrt(8) * Nc)) < 0.003

# ---------- vacancy populations from stationary free energy ----------
# densities in units of 1e18 cm^-3; a dilute test density of neutral vacancies
density_unit = 1e18
neutral_test = 1e-6


def box_free_energy(c, doping):
    v, p = c[:4], c[4]
    electrons = doping + p + np.sum(charge * v)
    band = Nc / density_unit
    f = electrons * (gap / (2 * kT) + np.log(electrons / band) - 1)
    f += p * (gap / (2 * kT) + np.log(p / band) - 1)
    f += np.sum(v * (energies / kT + np.log(v / neutral_test) - 1))
    return f


def stationary_vacancies(doping):
    def gradient(log_c):
        c = np.exp(log_c)
        result = np.zeros(5)
        for j in range(5):
            step = c[j] * 1e-20
            shifted = c.astype(complex)
            shifted[j] += 1j * step
            result[j] = box_free_energy(shifted, doping).imag / step
        return result
    start = np.log(np.array([neutral_test] * 4 + [ni / density_unit]))
    answer = root(gradient, start, tol=1e-12)
    assert np.max(np.abs(gradient(answer.x))) < 1e-8
    return np.exp(answer.x[:4])


v_intrinsic = stationary_vacancies(0.0)
v_doped = stationary_vacancies(donors / density_unit)
CV_box = v_doped.sum() / v_intrinsic.sum()
assert abs(CV_box / CV - 1) < 1e-4
assert abs(v_doped[1] / v_intrinsic[1] - 1) < 1e-7

# ---------- kinetic network of reacting charge states ----------


def network(activity, reaction):
    """Steady vacancies; V0 is supplied at unit rate times (1-V0)."""
    fast = 1e4
    matrix = np.diag(np.array(reaction, dtype=float))
    matrix[1, 1] += 1.0
    for left, level in enumerate((level_plus, level_minus, level_double)):
        capture = fast * activity
        emission = fast * np.exp(level / kT)
        matrix[left, left] += capture
        matrix[left + 1, left] -= capture
        matrix[left + 1, left + 1] += emission
        matrix[left, left + 1] -= emission
    return np.linalg.solve(matrix, np.array([0.0, 1.0, 0.0, 0.0]))


for relative_reaction in (np.ones(4), np.array([0.0, 1.0, 2.0, 5.0])):
    reaction = 1e-7 * relative_reaction
    channel_i = reaction @ network(1.0, reaction)
    channel_d = reaction @ network(z, reaction)
    background = channel_i * (1 - gamma) / gamma
    from_network = (background + channel_d) / (background + channel_i)
    shares = gamma * relative_reaction * weights
    shares /= np.sum(relative_reaction * weights)
    predicted = 1 + np.sum(shares * (z ** (-charge.astype(float)) - 1))
    assert abs(from_network / predicted - 1) < 1e-4
    if np.all(relative_reaction == 1):
        E_network = from_network
        assert abs(E_network / E - 1) < 1e-4

supply_ratio = 0.01
reaction = np.ones(4) * supply_ratio / weights.sum()
CV_supply = network(z, reaction).sum() / network(1.0, reaction).sum()
CV_supply_formula = CV * (1 + supply_ratio) / (1 + supply_ratio * CV)
assert abs(CV_supply / CV_supply_formula - 1) < 1e-3
E_supply = 1 + gamma * (CV_supply - 1)

# ---------- transient oxidant diffusion with moving interface ----------
# units: D = C* = intrinsic k = 1; small = C*/N1
small, gas = 1e-4, 50.0


def moving_oxide(k, cells):
    dxi = 1 / cells
    xi = np.linspace(0, 1, cells + 1)
    start_x = 0.1

    def full_profile(inner, x):
        a = 1 / (2 * dxi * x)
        left = (gas + a * (4 * inner[0] - inner[1])) / (gas + 3 * a)
        q = a * (4 * inner[-1] - inner[-2])
        b = 3 * a + k
        right = 2 * q / (b + np.sqrt(b * b + 4 * k * small * q))
        return np.concatenate(([left], inner, [right]))

    def change(t, y):
        x = y[-1]
        c = full_profile(y[:-1], x)
        speed = small * k * c[-1]
        second = (c[2:] - 2 * c[1:-1] + c[:-2]) / dxi ** 2
        first = (c[2:] - c[:-2]) / (2 * dxi)
        dc = second / x ** 2 + xi[1:-1] * speed / x * first
        return np.append(dc, speed)

    times = np.linspace(0.05, 3, 30) / small
    initial = np.append(np.full(cells - 1, 0.5), start_x)
    run = solve_ivp(change, (0, times[-1]), initial, method="BDF",
                    t_eval=times, rtol=1e-8, atol=1e-10)
    assert run.success
    xs = run.y[-1]
    inverse = np.array([small / change(0, y)[-1] for y in run.y.T])
    slope, intercept = np.polyfit(xs, inverse, 1)
    A_form, B_form = 2 * (1 / k + 1 / gas), 2 * small
    rhs = start_x ** 2 + A_form * start_x + B_form * times
    x_form = -A_form / 2 + np.sqrt(A_form ** 2 / 4 + rhs)
    assert np.max(np.abs(xs / x_form - 1)) < 2e-3
    return 2 * small / slope, small / intercept


B_pde_i, lin_pde_i = moving_oxide(1.0, 20)
B_pde_d, lin_pde_d = moving_oxide(E, 20)
B_pde_fine, lin_pde_fine = moving_oxide(E, 40)
B_pde_ratio = B_pde_d / B_pde_i
lin_pde_ratio = lin_pde_d / lin_pde_i
lin_form_ratio = (1 + 1 / gas) / (1 / E + 1 / gas)
assert abs(B_pde_i / (2 * small) - 1) < 1e-3
assert abs(B_pde_ratio - 1) < 1e-3
assert abs(lin_pde_ratio / lin_form_ratio - 1) < 2e-3
mesh_shift = abs(lin_pde_fine / lin_pde_d - 1)
assert mesh_shift < 1e-3

# ---------- oxide thickness ----------
A_i, A_d = B / linear_i, B / (linear_i * E)


def thickness(A, hours, parabolic=B):
    total = x0 ** 2 + A * x0 + parabolic * hours
    return -A / 2 + np.sqrt(A ** 2 / 4 + total)


rate_ratio_start = (2 * x0 + A_i) / (2 * x0 + A_d)

# ---------- sizes of neglected effects ----------
E_fd = enhancement(z_fd)
high = 3e20
E_high = enhancement(carriers_boltzmann(high) / ni)
E_high_fd = enhancement(fermi_activity(high)[0])
edge_drop = 0.05
E_edge = enhancement(z * np.exp(-edge_drop / kT))
E_levels = []
for shifts in itertools.product((-0.05, 0.05), repeat=3):
    moved = np.array([level_plus, level_minus, level_double]) + shifts
    E_levels.append(enhancement(z, np.exp(-state_energies(*moved) / kT)))

interface_charge = 1e12                    # positive charges per cm^2
permittivity = 11.7 * const.epsilon_0      # F/m
field = interface_charge * 1e4 * const.e / permittivity


def bending(total_carriers):
    length = np.sqrt(permittivity * kT
                     / (const.e * total_carriers * 1e6))
    return field * length


bend_d, bend_i = bending(n + ni ** 2 / n), bending(2 * ni)
E_charge = (enhancement(z * np.exp(bend_d / kT))
            / enhancement(np.exp(bend_i / kT)))
E_pile = enhancement(carriers_boltzmann(1.5 * donors) / ni)
gas_ratio = 1000.0
E_gas = (1 + 1 / gas_ratio) / (1 / E + 1 / gas_ratio)
E_single = 1 + gamma * (z - 1)
E_double = 1 + gamma * (z ** 2 - 1)
E_ptype = enhancement(1 / z)
lowest = minimize_scalar(lambda s: enhancement(np.exp(s)),
                         bounds=(-4, 2), method="bounded")
solubility, oxide_density = 5e16, 2.2e22   # cm^-3

# ---------- output ----------
print(f"Temperature {temperature:.2f} K; kT {kT:.5f} eV; 760 Torr dry O2")
print(f"Gap {gap:.2f} eV; both band masses {mass:.1f} electron masses")
print(f"Levels +,-,=: {level_plus:.2f}, {level_minus:.2f}, "
      f"{level_double:.2f} eV from Ei")
print(f"Band density Nc {Nc:.3e} cm^-3; ni {ni:.3e} cm^-3")
print(f"Donors {donors:.1e} cm^-3; n {n:.4e} cm^-3; n/ni {z:.3f}")
print("Intrinsic weights +,0,-,=:", *[f"{w:.4f}" for w in weights])
print("Doped weights +,0,-,=:",
      *[f"{w:.4f}" for w in weights * z ** (-charge.astype(float))])
print(f"Vacancy ratio C_V: formula {CV:.4f}; free energy {CV_box:.4f}")
print(f"Neutral vacancy doped/intrinsic {v_doped[1]/v_intrinsic[1]:.8f}")
print(f"gamma {gamma:.3f}; enhancement formula {E:.4f}; "
      f"network {E_network:.4f}")
print(f"Moving oxide test: C*/N1 {small:.1e}; h/k_i {gas:.0f}")
print(f"Moving oxide B ratio {B_pde_ratio:.6f}")
print(f"Moving oxide B/A ratio {lin_pde_ratio:.5f}; "
      f"formula {lin_form_ratio:.5f}")
print(f"Relative B/A shift, 20 to 40 cells {mesh_shift:.2e}")
print(f"B {B:.0f} nm^2/h; initial oxide {x0:.0f} nm")
print(f"B/A intrinsic {linear_i:.2f}, doped {linear_i*E:.2f} nm/h")
print(f"A intrinsic {A_i:.2f}, doped {A_d:.2f} nm")
print(f"Instantaneous rate ratio at initial oxide {rate_ratio_start:.4f}")
for hours in (1, 10, 100):
    xi_, xd_ = thickness(A_i, hours), thickness(A_d, hours)
    print(f"After {hours} h: intrinsic {xi_:.2f}, doped {xd_:.2f} nm; "
          f"ratio {xd_/xi_:.4f}")
print(f"Doped oxide after 1 h {10*thickness(A_d, 1):.1f} angstrom")
print("Neglected effects; E means linear-rate enhancement:")
print(f"Fermi-Dirac z {z_fd:.3f}; E {E_fd:.4f}")
print(f"ln(z ni/n): {log_correction:.4f}; "
      f"leading {n_fd/(np.sqrt(8)*Nc):.4f}")
print(f"At {high:.1e} cm^-3: Boltzmann E {E_high:.3f}; "
      f"Fermi-Dirac E {E_high_fd:.3f}")
print(f"Conduction edge lower by {edge_drop:.2f} eV: E {E_edge:.4f}")
print(f"Each level +/-0.05 eV: E {min(E_levels):.3f} to "
      f"{max(E_levels):.3f}")
print(f"Interface charge {interface_charge:.1e} cm^-2: bending doped "
      f"{bend_d:.4f}, intrinsic {bend_i:.4f} eV")
print(f"With this interface charge, gamma set at flat bands: E {E_charge:.4f}")
print(f"Dopant pile-up factor 1.5: E {E_pile:.4f}")
print(f"Supply ratio s {supply_ratio:.2f}: C_V {CV_supply:.3f}; "
      f"E {E_supply:.4f}")
print(f"Gas transfer h/k_i {gas_ratio:.0f}: E {E_gas:.4f}")
print(f"Only V- reacts: E {E_single:.3f}; only V= reacts: "
      f"E {E_double:.3f}")
print(f"B larger by 10%, k held: doped oxide after 1 h "
      f"{thickness(1.1*A_d, 1, 1.1*B):.2f} nm")
print(f"p-type, p/ni {z:.3f}: E {E_ptype:.4f}")
print(f"Lowest E {lowest.fun:.4f} at p/ni {np.exp(-lowest.x):.3f}")
print(f"Rough C* {solubility:.1e}, N1 {oxide_density:.1e} cm^-3; "
      f"C*/N1 {solubility/oxide_density:.2e}")
print("OK")
```

Printed output:

```
Temperature 1173.15 K; kT 0.10109 eV; 760 Torr dry O2
Gap 0.81 eV; both band masses 1.1 electron masses
Levels +,-,=: -0.15, -0.05, 0.30 eV from Ei
Band density Nc 2.239e+20 cm^-3; ni 4.075e+18 cm^-3
Donors 1.0e+20 cm^-3; n 1.0017e+20 cm^-3; n/ni 24.579
Intrinsic weights +,0,-,=: 0.2268 1.0000 1.6398 0.0843
Doped weights +,0,-,=: 0.0092 1.0000 40.3052 50.9500
Vacancy ratio C_V: formula 31.2661; free energy 31.2661
Neutral vacancy doped/intrinsic 1.00000000
gamma 0.050; enhancement formula 2.5133; network 2.5133
Moving oxide test: C*/N1 1.0e-04; h/k_i 50
Moving oxide B ratio 1.000009
Moving oxide B/A ratio 2.44085; formula 2.44088
Relative B/A shift, 20 to 40 cells 3.96e-08
B 5000 nm^2/h; initial oxide 25 nm
B/A intrinsic 20.00, doped 50.27 nm/h
A intrinsic 250.00, doped 99.47 nm
Instantaneous rate ratio at initial oxide 2.0071
After 1 h: intrinsic 40.83, doped 53.15 nm; ratio 1.3017
After 10 h: intrinsic 144.26, doped 186.03 nm; ratio 1.2896
After 100 h: intrinsic 597.84, doped 661.31 nm; ratio 1.1062
Doped oxide after 1 h 531.5 angstrom
Neglected effects; E means linear-rate enhancement:
Fermi-Dirac z 28.755; E 2.9476
ln(z ni/n): 0.1572; leading 0.1581
At 3.0e+20 cm^-3: Boltzmann E 10.759; Fermi-Dirac E 23.867
Conduction edge lower by 0.05 eV: E 1.7047
Each level +/-0.05 eV: E 1.877 to 3.467
Interface charge 1.0e+12 cm^-2: bending doped 0.0125, intrinsic 0.0438 eV
With this interface charge, gamma set at flat bands: E 2.8009
Dopant pile-up factor 1.5: E 3.9293
Supply ratio s 0.01: C_V 24.057; E 2.1529
Gas transfer h/k_i 1000: E 2.5095
Only V- reacts: E 2.179; only V= reacts: E 31.156
B larger by 10%, k held: doped oxide after 1 h 54.16 nm
p-type, p/ni 24.579: E 1.0625
Lowest E 0.9878 at p/ni 2.739
Rough C* 5.0e+16, N1 2.2e+22 cm^-3; C*/N1 2.27e-06
OK
```
